# Defect free energy required for a target density in directed self-assembly: a program that tests the result

```python
"""Equilibrium defect density in directed self-assembly.
Result under test: F/kT = ln(M/n), near 30 for n = 0.01 per cm2 and one
possible defect site per 25 nm square.
n: defects per cm2; M: sites per cm2; p = n/M: site occupation;
F: free energy of a defective site minus that of a perfect site.
F includes internal defect entropy, but not the choice of site.
Energies named *_kt are in units of kT. Some other names
also give their unit. target is in defects per cm2 and temperature in K.
"""
import itertools
import math
import numpy as np
import mpmath as mp
from scipy.constants import k as boltzmann_j, e as charge_c
from scipy.optimize import brentq

K_EV = boltzmann_j / charge_c
NM_PER_CM = 1.0e7

# Round model inputs
target = 0.01
cell_nm = 25.0
temperature = 520.0
anneal_s = 300.0
attempt_s = 1.0e-4
initial_p = 0.01
variants = 4
attraction_kt = 10.0
spread_kt = 2.0
wafer_diameter_cm = 30.0


def sites_per_cm2(side_nm):
    return (NM_PER_CM / side_nm) ** 2


def required_f(density, side_nm=cell_nm):
    return math.log(sites_per_cm2(side_nm) / density)


sites = sites_per_cm2(cell_nm)
p_eq = target / sites
f_kt = required_f(target)
kt_ev = K_EV * temperature
f_ev = f_kt * kt_ev


# Explicit sum over the number of defects in one square centimetre
def count_statistics(free_energy_kt):
    number_sites = round(sites)
    weight, total, first, second = 1.0, 0.0, 0.0, 0.0
    for number in range(80):
        total += weight
        first += number * weight
        second += number**2 * weight
        weight *= ((number_sites - number) / (number + 1)
                   * math.exp(-free_energy_kt))
    mean = first / total
    return mean, second / total - mean**2, 1.0 / total


f_from_sum = brentq(
    lambda f: math.log(count_statistics(f)[0] / target), 25.0, 40.0)
mean_count, variance_count, clean_probability = count_statistics(f_from_sum)
assert abs(f_from_sum - f_kt) < 1e-9
assert abs(f_kt - 30.0) < 1.0
assert abs(variance_count / mean_count - 1) < 1e-8
assert abs(clean_probability - math.exp(-target)) < 1e-10


# Enumerate three sites, each perfect or in one of several defect variants
def enumerated_odds(energies_ev, temp):
    levels = [0.0] + list(energies_ev)
    total = defects = 0.0
    for state in itertools.product(range(len(levels)), repeat=3):
        weight = math.exp(-sum(levels[i] for i in state) / (K_EV * temp))
        total += weight
        defects += weight * sum(i > 0 for i in state)
    occupation = defects / (3 * total)
    return occupation / (1 - occupation)


equal_energy = 0.20
equal_f = equal_energy - kt_ev * math.log(variants)
assert math.isclose(enumerated_odds([equal_energy] * variants, temperature),
                    math.exp(-equal_f / kt_ev), rel_tol=1e-10)
energies = np.array([0.20, 0.25, 0.25, 0.30])
boltzmann = np.exp(-energies / kt_ev)
mean_energy = np.sum(energies * boltzmann) / np.sum(boltzmann)
step = 0.1
slope = (math.log(enumerated_odds(energies, temperature + step))
         - math.log(enumerated_odds(energies, temperature - step))) / (2 * step)
assert math.isclose(slope, mean_energy / (K_EV * temperature**2), rel_tol=1e-6)

# Enumerate a periodic 4 by 4 lattice with interacting neighbours
codes = np.arange(2**16)
occupied = ((codes[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
counts = occupied.sum(axis=(1, 2))
pairs = (occupied * np.roll(occupied, 1, axis=1)
         + occupied * np.roll(occupied, 1, axis=2)).sum(axis=(1, 2))


def pair_coefficient(pair_factor):
    return 4 * (pair_factor - 1) - 1


for pair_factor in (0.0, 1.0, math.exp(2.0)):
    activity = 1e-6
    weights = activity**counts * pair_factor**pairs
    density = np.sum(counts * weights) / (16 * np.sum(weights))
    measured = (density / activity - 1) / activity
    assert math.isclose(measured, pair_coefficient(pair_factor), rel_tol=1e-3)
interaction_change = p_eq * pair_coefficient(math.exp(attraction_kt))

# Average site occupation over a Gaussian spread of defect free energies
spread_shift = spread_kt**2 / 2
mean_f = f_kt + spread_shift
grid = np.linspace(mean_f - 12 * spread_kt, mean_f + 12 * spread_kt, 6001)
gauss = (np.exp(-0.5 * ((grid - mean_f) / spread_kt) ** 2)
         / (spread_kt * math.sqrt(2 * math.pi)))
contribution = gauss / (1 + np.exp(grid))
averaged_density = sites * np.sum(contribution) * (grid[1] - grid[0])
typical_f = np.sum(grid * contribution) / np.sum(contribution)
assert math.isclose(averaged_density, target, rel_tol=1e-7)
assert abs(typical_f - (mean_f - spread_kt**2)) < 1e-6

# Healing and creation as a two-state rate process, for independent sites
# that all have the same barrier
barrier_max = math.log(anneal_s / (attempt_s * math.log(initial_p / p_eq - 1)))


def relaxed_p(barrier_kt):
    heal = math.exp(-barrier_kt) / attempt_s
    return p_eq + (initial_p - p_eq) * math.exp(
        -heal * (1 + math.exp(-f_kt)) * anneal_s)


def matrix_p(barrier_kt):
    mp.mp.dps = 50
    heal = mp.exp(-mp.mpf(barrier_kt)) / mp.mpf(attempt_s)
    create = heal * mp.exp(-mp.mpf(f_kt))
    rates = mp.matrix([[-create, heal], [create, -heal]])
    start = mp.matrix([1 - mp.mpf(initial_p), mp.mpf(initial_p)])
    return float((mp.expm(rates * anneal_s) * start)[1])


slow_barrier = barrier_max + 3.0
assert math.isclose(matrix_p(barrier_max) / p_eq, 2.0, rel_tol=1e-8)
assert math.isclose(matrix_p(slow_barrier), relaxed_p(slow_barrier),
                    rel_tol=1e-8)

# Numbers for the worked example
wafer_area = math.pi * wafer_diameter_cm**2 / 4
print(f"Cell side: {cell_nm:.1f} nm")
print(f"Target defect density: {target:.2f} per cm2")
print(f"Possible sites: {sites:.3e} per cm2")
print(f"Defect probability per site: {p_eq:.3e}")
print(f"Sites per defect: {1 / p_eq:.3e}")
print(f"Required F, logarithm formula: {f_kt:.3f} kT")
print(f"Required F, explicit defect-number sum: {f_from_sum:.3f} kT")
print(f"Anneal temperature: {temperature:.0f} K")
print(f"kT at anneal: {kt_ev:.5f} eV")
print(f"Required F at anneal: {f_ev:.3f} eV")
print(f"Chance that 1 cm2 has no defect: {clean_probability:.5f}")
print(f"Wafer diameter: {10 * wafer_diameter_cm:.0f} mm")
print(f"Wafer area: {wafer_area:.1f} cm2")
print(f"Mean defects per wafer: {target * wafer_area:.2f}")
print(f"Cost of tenfold fewer defects: {math.log(10):.3f} kT")
for density in (100.0, 1.0, 0.0001):
    print(f"Required F for {density:g} per cm2: {required_f(density):.2f} kT")
for trial_f in (25.0, 30.0, 35.0):
    print(f"Density for F = {trial_f:.0f} kT: "
          f"{sites * math.exp(-trial_f):.3e} per cm2")
for side in (12.5, 50.0):
    print(f"Required F for {side:g} nm cell: {required_f(target, side):.2f} kT")
print(f"Number of equal defect variants: {variants}")
print(f"Extra energy needed for these variants: {math.log(variants):.3f} kT")
print(f"Neighbour attraction tried: {attraction_kt:.0f} kT")
print(f"Relative density change from it: {interaction_change:.2e}")
print(f"Standard deviation of F tried: {spread_kt:.1f} kT")
print(f"Rise in mean F needed: {spread_shift:.2f} kT")
print(f"Mean F with this spread: {mean_f:.2f} kT")
print(f"Typical F of defective sites: {typical_f:.2f} kT")
for temp in (temperature - 10, temperature + 10):
    density = sites * math.exp(-f_ev / (K_EV * temp))
    print(f"Density at {temp:.0f} K, zero defect entropy: "
          f"{density:.5f} per cm2")
print(f"Anneal time: {anneal_s:.0f} s")
print(f"Healing attempt time: {attempt_s * 1000:.2f} ms")
print(f"Initial defect probability per site: {initial_p:.3f}")
print(f"Initial defect density: {initial_p * sites:.2e} per cm2")
print(f"Largest uniform barrier to reach twice equilibrium: {barrier_max:.2f} kT")
print(f"Barrier raised by 3 kT: {slow_barrier:.2f} kT")
print(f"Density left with raised barrier: "
      f"{sites * matrix_p(slow_barrier):.2e} per cm2")
print("no test failed")
```

Output:

```
Cell side: 25.0 nm
Target defect density: 0.01 per cm2
Possible sites: 1.600e+11 per cm2
Defect probability per site: 6.250e-14
Sites per defect: 1.600e+13
Required F, logarithm formula: 30.404 kT
Required F, explicit defect-number sum: 30.404 kT
Anneal temperature: 520 K
kT at anneal: 0.04481 eV
Required F at anneal: 1.362 eV
Chance that 1 cm2 has no defect: 0.99005
Wafer diameter: 300 mm
Wafer area: 706.9 cm2
Mean defects per wafer: 7.07
Cost of tenfold fewer defects: 2.303 kT
Required F for 100 per cm2: 21.19 kT
Required F for 1 per cm2: 25.80 kT
Required F for 0.0001 per cm2: 35.01 kT
Density for F = 25 kT: 2.222e+00 per cm2
Density for F = 30 kT: 1.497e-02 per cm2
Density for F = 35 kT: 1.009e-04 per cm2
Required F for 12.5 nm cell: 31.79 kT
Required F for 50 nm cell: 29.02 kT
Number of equal defect variants: 4
Extra energy needed for these variants: 1.386 kT
Neighbour attraction tried: 10 kT
Relative density change from it: 5.51e-09
Standard deviation of F tried: 2.0 kT
Rise in mean F needed: 2.00 kT
Mean F with this spread: 32.40 kT
Typical F of defective sites: 28.40 kT
Density at 510 K, zero defect entropy: 0.00551 per cm2
Density at 530 K, zero defect entropy: 0.01775 per cm2
Anneal time: 300 s
Healing attempt time: 0.10 ms
Initial defect probability per site: 0.010
Initial defect density: 1.60e+09 per cm2
Largest uniform barrier to reach twice equilibrium: 11.66 kT
Barrier raised by 3 kT: 14.66 kT
Density left with raised barrier: 4.43e+08 per cm2
no test failed
```
